# Why titania has a smaller conduction offset on silicon than hafnia: verification in Python

```python
"""Why titania has a smaller conduction offset on silicon than hafnia.

Result under test:
    C = Ec_ox - Ec_Si - (1 - S) * (N_ox - N_Si)
    S = 1 / (1 + e^2 D d / (eps0 eps)),  D = Ds Do / (Ds + Do)
C: conduction offset; Ec, Ev: band edges from vacuum; N: neutrality level,
N_ox = Ev + f (Ec - Ev); Ds, Do: gap-state densities of the silicon and
oxide sheets; d: sheet distance; eps: relative permittivity between them.
Lowering only the metal d level by delta lowers C by delta*(1-(1-S)*f).
The premise (deeper Ti d level, similar O 2p level) is tested with LDA
atoms and M(OH)4 clusters. Solid-state parameters are rough typical values.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import expit
from pyscf import dft, gto

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
K_B_EV = const.k / const.e


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


# ---------- free atoms: spherical LDA with fixed shell occupations ----------
def atomic_d_level(symbol, electrons_by_l):
    ecp = {"Hf": "def2-tzvp"} if symbol == "Hf" else {}
    mol = gto.M(atom=f"{symbol} 0 0 0", basis="def2-tzvp", ecp=ecp,
                spin=0, verbose=0)
    assert mol.nelectron == sum(electrons_by_l.values())
    mf = dft.RKS(mol)
    mf.xc = "lda,vwn"
    mf.grids.level = 2
    overlap, core = mf.get_ovlp(), mf.get_hcore()
    offsets = mol.ao_loc_nr()
    blocks = {}
    for shell in range(mol.nbas):
        ang = mol.bas_angular(shell)
        index = np.arange(offsets[shell], offsets[shell + 1])
        blocks.setdefault(ang, []).append(index.reshape(-1, 2 * ang + 1))
    blocks = {ang: np.vstack(parts) for ang, parts in blocks.items()}
    density = np.array(mf.get_init_guess(mol, "minao"))
    for _ in range(250):
        fock = core + np.asarray(mf.get_veff(mol, density))
        new_density = np.zeros_like(density)
        for ang, electrons in electrons_by_l.items():
            index = blocks[ang]
            grids = [np.ix_(index[:, m], index[:, m])
                     for m in range(2 * ang + 1)]
            mean_fock = sum(fock[g] for g in grids) / len(grids)
            energy, coeff = eigh(mean_fock, overlap[grids[0]])
            capacity = 2 * (2 * ang + 1)
            filling = np.clip(electrons - capacity * np.arange(len(energy)),
                              0, capacity) / (2 * ang + 1)
            for g in grids:
                new_density[g] = (coeff * filling) @ coeff.T
            if ang == 2:
                d_level = energy[0]
        change = np.max(np.abs(new_density - density))
        if change < 1e-5:
            break
        density = 0.7 * density + 0.3 * new_density
    assert change < 1e-5, "atomic density did not converge"
    return d_level * HARTREE_EV


atom_ti = atomic_d_level("Ti", {0: 8, 1: 12, 2: 2})
atom_hf = atomic_d_level("Hf", {0: 4, 1: 6, 2: 2})
assert atom_ti < atom_hf - 0.5
print("LDA free atoms, configuration d2 s2")
show("Ti 3d level", atom_ti, "eV", 2)
show("Hf 5d level", atom_hf, "eV", 2)
show("Ti 3d deeper by", atom_hf - atom_ti, "eV", 2)


# ---------- metal bonded to oxygen: tetrahedral M(OH)4 clusters ----------
def cluster_levels(metal, bond):
    directions = np.array([[1, 1, 1], [1, -1, -1],
                           [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
    atoms = [(metal, (0.0, 0.0, 0.0))]
    atoms += [("O", tuple(bond * v)) for v in directions]
    atoms += [("H", tuple((bond + 0.96) * v)) for v in directions]
    ecp = {"Hf": "def2-svp"} if metal == "Hf" else {}
    mol = gto.M(atom=atoms, ecp=ecp, verbose=0,
                basis={metal: "def2-svp", "O": "def2-svp", "H": "6-31g"})
    mf = dft.RKS(mol)
    mf.xc = "lda,vwn"
    mf.grids.level = 1
    mf.conv_tol = 1e-7
    mf.kernel()
    assert mf.converged
    labels = mol.ao_labels(fmt=None)
    metal_d = np.array([s[0] == 0 and "d" in s[2] for s in labels])
    oxygen_p = np.array([s[1] == "O" and "p" in s[2] for s in labels])
    weights = mf.mo_coeff * (mf.get_ovlp() @ mf.mo_coeff)
    homo = mol.nelectron // 2 - 1
    d_weight = weights[metal_d].sum(axis=0)
    empty_d = next(i for i in range(homo + 1, len(d_weight))
                   if d_weight[i] > 0.5)
    levels = mf.mo_energy * HARTREE_EV
    return (levels[homo], weights[oxygen_p, homo].sum(),
            levels[empty_d], d_weight[empty_d])


bond_ti, bond_hf = 1.80, 1.94
p_ti, wp_ti, d_ti, wd_ti = cluster_levels("Ti", bond_ti)
p_hf, wp_hf, d_hf, wd_hf = cluster_levels("Hf", bond_hf)
assert min(wp_ti, wp_hf) > 0.8
assert d_ti < d_hf - 0.5
assert abs(p_ti - p_hf) < 0.5 * (d_hf - d_ti)
print("LDA clusters M(OH)4, small basis, rough bond lengths")
for name, bond, p, wp, d, wd in (
        ("Ti", bond_ti, p_ti, wp_ti, d_ti, wd_ti),
        ("Hf", bond_hf, p_hf, wp_hf, d_hf, wd_hf)):
    show(f"{name}-O bond", bond / 10, "nm")
    show(f"{name} cluster top O 2p level", p, "eV", 2)
    show(f"{name} cluster O 2p weight there", wp, "", 2)
    show(f"{name} cluster lowest empty d level", d, "eV", 2)
    show(f"{name} cluster d weight there", wd, "", 2)
show("O 2p difference, Hf minus Ti", p_hf - p_ti, "eV", 2)
show("d difference, Hf minus Ti", d_hf - d_ti, "eV", 2)

# ---------- fluorite p-d crystal: which edge follows the d level? ----------
valence_edge = -8.0
gap_hafnia, gap_titania = 5.8, 3.1
d_hafnia = valence_edge + gap_hafnia
d_titania = valence_edge + gap_titania
pd_sigma, pd_pi, pp_sigma, pp_pi = -1.5, 0.7, 0.5, -0.1
p_level = valence_edge - 2 * pp_sigma + 4 * pp_pi

quadratic_d = []
for i, j in ((0, 1), (1, 2), (0, 2)):
    q = np.zeros((3, 3))
    q[i, j] = q[j, i] = 1 / np.sqrt(2)
    quadratic_d.append(q)
quadratic_d += [np.diag([1, -1, 0]) / np.sqrt(2),
                np.diag([-1, -1, 2]) / np.sqrt(6)]


def crystal_hamiltonian(kappa, d_level):
    """kappa is the wave vector in units of 2 pi / cubic lattice constant."""
    h = np.zeros((11, 11), complex)
    h[:6, :6] = p_level * np.eye(6)
    h[6:, 6:] = d_level * np.eye(5)
    for axis in range(3):
        hop = np.full(3, pp_pi)
        hop[axis] = pp_sigma
        h[:3, 3:6] += 2 * np.cos(np.pi * kappa[axis]) * np.diag(hop)
    h[3:6, :3] = h[:3, 3:6].conj().T
    for signs in itertools.product((1, -1), repeat=3):
        site = np.array(signs)
        first = 0 if np.prod(site) == 1 else 3
        n = site / np.sqrt(3)
        phase = np.exp(-0.5j * np.pi * (kappa @ site))
        for col, q in enumerate(quadratic_d):
            along = n @ q @ n
            coupling = (np.sqrt(1.5) * pd_sigma * along * n
                        + np.sqrt(2) * pd_pi * (q @ n - along * n))
            h[first:first + 3, 6 + col] += phase * coupling
    h[6:, :6] = h[:6, 6:].conj().T
    return h


def crystal_edges(d_level):
    points = itertools.product(np.linspace(0, 1, 5), repeat=3)
    bands = np.array([np.linalg.eigvalsh(
        crystal_hamiltonian(np.array(k), d_level)) for k in points])
    return bands[:, 5].max(), bands[:, 6].min(), bands[:, :6].mean()


ev_h, ec_h, mean_h = crystal_edges(d_hafnia)
ev_t, ec_t, mean_t = crystal_edges(d_titania)
assert abs(ev_h - valence_edge) < 1e-9 and abs(ev_t - valence_edge) < 1e-9
assert abs(ec_h - d_hafnia) < 1e-9 and abs(ec_t - d_titania) < 1e-9
assert mean_t < mean_h - 0.01  # the p-d coupling is active in the bands
delta = ec_h - ec_t
print("Crystal model, rough gaps as inputs")
show("Valence edge of both oxides", ev_h, "eV", 2)
show("Hafnia gap", gap_hafnia, "eV", 2)
show("Titania gap", gap_titania, "eV", 2)
show("Hafnia conduction edge", ec_h, "eV", 2)
show("Titania conduction edge", ec_t, "eV", 2)
show("Valence edge shift on lowering d", abs(ev_t - ev_h), "eV")
show("Mean valence band shift", mean_t - mean_h, "eV")

# ---------- interface dipole and offsets ----------
si_conduction, si_gap, si_neutral_height = -4.05, 1.12, 0.20
si_neutral = si_conduction - si_gap + si_neutral_height
fraction = 0.65
distance, permittivity = 0.30e-9, 2.0
states_si, states_hafnia, states_titania = 3e18, 4e17, 3e18  # m^-2 eV^-1


def screening(states_oxide, factor=1.0):
    joint = states_si * states_oxide / (states_si + states_oxide)
    beta = const.e * joint * distance / (const.epsilon_0 * permittivity)
    return 1 / (1 + factor * beta)


def offset_formula(ec, s, ev=valence_edge, f=fraction):
    neutral = ev + f * (ec - ev)
    return ec - si_conduction - (1 - s) * (neutral - si_neutral)


# Potential step per transferred electron from a numerical Poisson integral.
z = np.linspace(0, 1e-9, 8001)
width = 0.02e-9


def layer(center):
    return (np.exp(-0.5 * ((z - center) / width) ** 2)
            / (width * np.sqrt(2 * np.pi)))


charge = layer(0.5e-9 + distance / 2) - layer(0.5e-9 - distance / 2)
field = cumulative_trapezoid(charge, z, initial=0)
field *= const.e / (const.epsilon_0 * permittivity)
volts_per_electron = -trapezoid(field, z)
energy_grid = np.linspace(-14, 4, 6001)


def offset_selfconsistent(ec, states_oxide, temperature=300.0):
    """Fill both sheets with a common Fermi level and solve for the dipole."""
    neutral = valence_edge + fraction * (ec - valence_edge)

    def excess(mu, level, states):
        filled = trapezoid(expit((mu - energy_grid)
                                 / (K_B_EV * temperature)), energy_grid)
        return states * (filled - (level - energy_grid[0]))

    def residual(shift):
        mu = brentq(lambda x: excess(x, si_neutral, states_si)
                    + excess(x, neutral + shift, states_oxide), -12, 2)
        return shift + volts_per_electron * excess(mu, si_neutral, states_si)

    shift = brentq(residual, -3, 3)
    return ec + shift - si_conduction, shift


s_h, s_t = screening(states_hafnia), screening(states_titania)
c_h, shift_h = offset_selfconsistent(ec_h, states_hafnia)
c_t, shift_t = offset_selfconsistent(ec_t, states_titania)
c_d_only, _ = offset_selfconsistent(ec_t, states_hafnia)
assert abs(c_h - offset_formula(ec_h, s_h)) < 1e-4
assert abs(c_t - offset_formula(ec_t, s_t)) < 1e-4
d_part = c_h - c_d_only
assert abs(d_part - delta * (1 - (1 - s_h) * fraction)) < 1e-4
assert 0 < d_part < delta and c_t < c_h
v_h = gap_hafnia - si_gap - c_h
v_t = gap_titania - si_gap - c_t
assert v_t < v_h  # the dipole makes the valence offset shrink as well

print("Interface, rough typical parameters")
show("Silicon conduction edge", si_conduction, "eV", 2)
show("Silicon gap", si_gap, "eV", 2)
show("Silicon neutrality level", si_neutral, "eV", 2)
show("Oxide neutrality fraction f", fraction, "", 2)
show("Sheet distance", distance * 1e9, "nm", 2)
show("Interface permittivity", permittivity, "", 1)
print(f"Gap states, silicon: {states_si / 1e4:.1e} /(cm2 eV)")
print(f"Gap states, hafnia: {states_hafnia / 1e4:.1e} /(cm2 eV)")
print(f"Gap states, titania: {states_titania / 1e4:.1e} /(cm2 eV)")
for name, ec, s, shift, c, v in (
        ("Hafnia", ec_h, s_h, shift_h, c_h, v_h),
        ("Titania", ec_t, s_t, shift_t, c_t, v_t)):
    show(f"{name} S", s)
    show(f"{name} offset before dipole", ec - si_conduction, "eV", 2)
    show(f"{name} dipole shift", shift, "eV", 2)
    show(f"{name} conduction offset", c, "eV", 2)
    show(f"{name} valence offset", v, "eV", 2)
show("Difference of d levels", delta, "eV", 2)
show("Offset with only d level changed", c_d_only, "eV", 2)
show("Offset drop from d level", d_part, "eV", 2)
show("Offset rise from more gap states", c_t - c_d_only, "eV", 2)

# ---------- uncertain inputs; heating at constant state density ----------
ranges = {}
for name, ec, states in (("hafnia", ec_h, states_hafnia),
                         ("titania", ec_t, states_titania)):
    values = [offset_formula(ec + move, screening(states, factor),
                             valence_edge + move, fraction + df)
              for move in (-0.3, 0.3) for df in (-0.1, 0.1)
              for factor in (0.5, 2.0)]
    ranges[name] = (min(values), max(values))
assert ranges["hafnia"][0] > ranges["titania"][1]
hot_h, _ = offset_selfconsistent(ec_h, states_hafnia, 400.0)
hot_t, _ = offset_selfconsistent(ec_t, states_titania, 400.0)
hot_change = max(abs(hot_h - c_h), abs(hot_t - c_t))
assert hot_change < 0.01
print("Ranges: edges +-0.3 eV, f +-0.1, dipole response x0.5 to x2")
for name, (low, high) in ranges.items():
    print(f"Offset range, {name}: {low:.2f} to {high:.2f} eV")
show("Offset change, 300 to 400 K (zero by construction, constant state density)", hot_change * 1e3, "meV", 2)
print(f"Dipole-layer field, hafnia and titania: "
      f"{abs(shift_h) / distance / 1e8:.0f}, "
      f"{abs(shift_t) / distance / 1e8:.0f} MV/cm")
print("all tests passed")
```

Printed output:

```
LDA free atoms, configuration d2 s2
Ti 3d level: -4.63 eV
Hf 5d level: -2.82 eV
Ti 3d deeper by: 1.81 eV
LDA clusters M(OH)4, small basis, rough bond lengths
Ti-O bond: 0.180 nm
Ti cluster top O 2p level: -6.15 eV
Ti cluster O 2p weight there: 0.99
Ti cluster lowest empty d level: -1.26 eV
Ti cluster d weight there: 0.79
Hf-O bond: 0.194 nm
Hf cluster top O 2p level: -6.50 eV
Hf cluster O 2p weight there: 0.98
Hf cluster lowest empty d level: 0.81 eV
Hf cluster d weight there: 0.82
O 2p difference, Hf minus Ti: -0.35 eV
d difference, Hf minus Ti: 2.07 eV
Crystal model, rough gaps as inputs
Valence edge of both oxides: -8.00 eV
Hafnia gap: 5.80 eV
Titania gap: 3.10 eV
Hafnia conduction edge: -2.20 eV
Titania conduction edge: -4.90 eV
Valence edge shift on lowering d: 0.000 eV
Mean valence band shift: -0.203 eV
Interface, rough typical parameters
Silicon conduction edge: -4.05 eV
Silicon gap: 1.12 eV
Silicon neutrality level: -4.97 eV
Oxide neutrality fraction f: 0.65
Sheet distance: 0.30 nm
Interface permittivity: 2.0
Gap states, silicon: 3.0e+14 /(cm2 eV)
Gap states, hafnia: 4.0e+13 /(cm2 eV)
Gap states, titania: 3.0e+14 /(cm2 eV)
Hafnia S: 0.511
Hafnia offset before dipole: 1.85 eV
Hafnia dipole shift: -0.36 eV
Hafnia conduction offset: 1.49 eV
Hafnia valence offset: 3.19 eV
Titania S: 0.197
Titania offset before dipole: -0.85 eV
Titania dipole shift: 0.81 eV
Titania conduction offset: -0.04 eV
Titania valence offset: 2.02 eV
Difference of d levels: 2.70 eV
Offset with only d level changed: -0.35 eV
Offset drop from d level: 1.84 eV
Offset rise from more gap states: 0.32 eV
Ranges: edges +-0.3 eV, f +-0.1, dipole response x0.5 to x2
Offset range, hafnia: 0.88 to 2.00 eV
Offset range, titania: -0.48 to 0.36 eV
Offset change, 300 to 400 K (zero by construction, constant state density): 0.00 meV
Dipole-layer field, hafnia and titania: 12, 27 MV/cm
all tests passed
```
